# Choosing a direct grid Poisson solver: the Kronecker-sum Laplacian: a program that tests the result

```python
"""
Result under test: the finite-difference Laplacian on a Cartesian grid is the
Kronecker sum  L = Dx(x)I(x)I + I(x)Dy(x)I + I(x)I(x)Dz,  and with D = Q Lam Q^T
on each axis, (L - s) u = f is solved by three transforms with Q^T, a pointwise
division by (lam_i + mu_j + nu_k - s), and three transforms with Q.
One solve takes 2 N (nx + ny + nz) multiplications and N divisions, N = nx ny nz.

Symbols: p = stencil half-width (order 2p), h = spacing, D = one-axis second
derivative matrix, s = shift, rho = electron density, v = Hartree potential.
Arrays are stored row-major (z index fastest). Atomic units (bohr, hartree).
"""
from math import factorial, log2
import numpy as np
from scipy.linalg import toeplitz
from scipy.constants import physical_constants
from pyscf import gto

rng = np.random.default_rng(7)


def stencil_weights(p):
    """Weights c_0..c_p of the central second derivative for unit spacing."""
    c = np.zeros(p + 1)
    for k in range(1, p + 1):
        c[k] = (2 * (-1) ** (k + 1) * factorial(p) ** 2
                / (k ** 2 * factorial(p - k) * factorial(p + k)))
    c[0] = -2 * sum(1 / k ** 2 for k in range(1, p + 1))
    return c


def axis_matrix(n, h, p):
    column = np.zeros(n)
    m = min(n, p + 1)
    column[:m] = stencil_weights(p)[:m] / h ** 2
    return toeplitz(column)


def axis_product(A, U, axis):
    """Multiply the small matrix A into one index of the array U."""
    return np.moveaxis(np.tensordot(A, U, axes=(1, axis)), 0, axis)


def apply_sum(matrices, U):
    return sum((axis_product(matrices[a], U, a) for a in (1, 2)),
               axis_product(matrices[0], U, 0))


def kronecker_sum(matrices):
    A, B, C = matrices
    Ia, Ib, Ic = (np.eye(len(M)) for M in matrices)
    return (np.kron(np.kron(A, Ib), Ic) + np.kron(np.kron(Ia, B), Ic)
            + np.kron(np.kron(Ia, Ib), C))


def diagonalise(matrices):
    pairs = [np.linalg.eigh(M) for M in matrices]
    return [w for w, _ in pairs], [Q for _, Q in pairs]


def eigenvalue_sums(lam):
    return lam[0][:, None, None] + lam[1][None, :, None] + lam[2][None, None, :]


def fast_solve(lam, Q, F, shift=0.0):
    for a in range(3):
        F = axis_product(Q[a].T, F, a)
    F = F / (eigenvalue_sums(lam) - shift)
    for a in range(3):
        F = axis_product(Q[a], F, a)
    return F


# ---- stencil: moment conditions, leading error, and sign of the symbol ----
theta = np.linspace(0.01, np.pi, 400)
for p in range(1, 7):
    c = stencil_weights(p)
    k = np.arange(-p, p + 1)
    full = c[np.abs(k)]
    for m in range(2 * p + 2):
        terms = full * k.astype(float) ** m
        expected = 2.0 if m == 2 else 0.0
        assert abs(terms.sum() - expected) < 1e-12 * (1 + np.abs(terms).sum())
    moment = (full * k.astype(float) ** (2 * p + 2)).sum() / factorial(2 * p + 2)
    predicted = (-1) ** (p + 1) * 2 * factorial(p) ** 2 / factorial(2 * p + 2)
    assert abs(moment / predicted - 1) < 1e-6
    symbol = -sum(full[i] * np.cos(k[i] * theta) for i in range(2 * p + 1))
    series = sum(2 * factorial(m - 1) ** 2 / factorial(2 * m)
                 * (4 * np.sin(theta / 2) ** 2) ** m for m in range(1, p + 1))
    assert np.allclose(symbol, series, rtol=0, atol=1e-12)
    assert symbol.min() > 0

# ---- small unequal grid: matrix assembled point by point from the stencil ----
shape, spacing, p = (4, 5, 6), (0.5, 0.7, 0.9), 4
c = stencil_weights(p)
N = int(np.prod(shape))
direct = np.zeros((N, N))
for point in np.ndindex(shape):
    row = np.ravel_multi_index(point, shape)
    for a in range(3):
        for offset in range(-p, p + 1):
            other = list(point)
            other[a] += offset
            if 0 <= other[a] < shape[a]:
                col = np.ravel_multi_index(other, shape)
                direct[row, col] += c[abs(offset)] / spacing[a] ** 2
D = [axis_matrix(n, h, p) for n, h in zip(shape, spacing)]
assert np.allclose(kronecker_sum(D), direct, rtol=0, atol=1e-12)

U = rng.normal(size=shape)
assert np.allclose(apply_sum(D, U).ravel(), direct @ U.ravel(), atol=1e-11)

lam, Q = diagonalise(D)
dense_spectrum = np.linalg.eigvalsh(direct)
assert np.allclose(np.sort(eigenvalue_sums(lam).ravel()), dense_spectrum, atol=1e-10)
assert dense_spectrum.max() < 0
for shift in (0.0, 1.3):
    reference = np.linalg.solve(direct - shift * np.eye(N), U.ravel())
    error_small = np.abs(fast_solve(lam, Q, U, shift).ravel() - reference).max()
    assert error_small < 1e-11

# ---- separable potential is absorbed; a non-separable one is not diagonal ----
axes_small = [h * (np.arange(n) - (n - 1) / 2) for n, h in zip(shape, spacing)]
X, Y, Z = np.meshgrid(*axes_small, indexing="ij")
D_pot = [M - np.diag(x ** 2) for M, x in zip(D, axes_small)]
lam_pot, Q_pot = diagonalise(D_pot)
with_potential = direct - np.diag((X ** 2 + Y ** 2 + Z ** 2).ravel())
assert np.allclose(fast_solve(lam_pot, Q_pot, U).ravel(),
                   np.linalg.solve(with_potential, U.ravel()), atol=1e-11)
Q_all = np.kron(np.kron(Q[0], Q[1]), Q[2])
mixed = Q_all.T @ np.diag((X * Y * Z).ravel()) @ Q_all
off_diagonal_share = (np.linalg.norm(mixed - np.diag(np.diag(mixed)))
                      / np.linalg.norm(mixed))
assert off_diagonal_share > 0.1


# ---- operation count, taken by running the algorithm on counting numbers ----
class CountedNumber:
    multiplications = 0
    divisions = 0

    def __init__(self, value):
        self.value = float(value)

    def __mul__(self, other):
        CountedNumber.multiplications += 1
        return CountedNumber(self.value * float(other))

    __rmul__ = __mul__

    def __add__(self, other):
        return CountedNumber(self.value + getattr(other, "value", other))

    __radd__ = __add__

    def __truediv__(self, other):
        CountedNumber.divisions += 1
        return CountedNumber(self.value / float(other))


def count_operations(grid_shape, job):
    matrices = [axis_matrix(n, 1.0, 2) for n in grid_shape]
    w, V = diagonalise(matrices)
    plain = rng.normal(size=grid_shape)
    counted = np.empty(grid_shape, dtype=object)
    for index in np.ndindex(grid_shape):
        counted[index] = CountedNumber(plain[index])
    CountedNumber.multiplications = CountedNumber.divisions = 0
    if job == "solve":
        result, check = fast_solve(w, V, counted), fast_solve(w, V, plain)
    else:
        result, check = apply_sum(matrices, counted), apply_sum(matrices, plain)
    values = np.array([x.value for x in result.ravel()])
    assert np.allclose(values, check.ravel(), atol=1e-11)
    return CountedNumber.multiplications, CountedNumber.divisions


for grid_shape in ((3, 4, 5), (4, 4, 4), (8, 8, 8)):
    points = int(np.prod(grid_shape))
    assert count_operations(grid_shape, "solve") == (2 * points * sum(grid_shape), points)
    assert count_operations(grid_shape, "apply") == (points * sum(grid_shape), 0)
count4 = count_operations((4, 4, 4), "solve")
count8 = count_operations((8, 8, 8), "solve")

# ---- hand example: two points per axis, unit spacing, three-point stencil ----
D2 = [axis_matrix(2, 1.0, 1)] * 3
lam2, Q2 = diagonalise(D2)
source = np.zeros((2, 2, 2))
source[0, 0, 0] = 1.0
corner = fast_solve(lam2, Q2, source)
assert np.allclose(corner.ravel(), np.linalg.inv(kronecker_sum(D2))[:, 0], atol=1e-13)

# ---- H2, RHF/STO-3G: symmetry fixes the occupied orbital (a + b)/sqrt(2+2S) ----
bond = 1.4
mol = gto.M(atom=[["H", (0, 0, -bond / 2)], ["H", (0, 0, bond / 2)]],
            basis="sto-3g", unit="Bohr", verbose=0)
overlap = mol.intor("int1e_ovlp")[0, 1]
orbital = np.ones(2) / np.sqrt(2 + 2 * overlap)
density_matrix = 2 * np.outer(orbital, orbital)
repulsion = mol.intor("int2e", aosym="s1").reshape(2, 2, 2, 2)
E_analytic = 0.5 * np.einsum("ij,ijkl,kl->", density_matrix, repulsion, density_matrix)
with mol.with_rinv_origin((0.0, 0.0, 0.0)):
    v_mid_analytic = np.sum(density_matrix * mol.intor("int1e_rinv"))


def legendre_axial(x, y, z):
    """r^2 and the Legendre polynomials P0, P2, P4 of cos(angle to z)."""
    r2 = x ** 2 + y ** 2 + z ** 2
    safe = np.where(r2 > 0, r2, 1.0)
    t = z ** 2 / safe
    return r2, {0: np.ones_like(t), 2: (3 * t - 1) / 2, 4: (35 * t ** 2 - 30 * t + 3) / 8}


def stencil_sweep(extended, h, p):
    """Laplacian on interior points from shifted slices of the extended array."""
    weights = stencil_weights(p) / h ** 2
    total = 0.0
    for a in range(3):
        for offset in range(-p, p + 1):
            cut = [slice(p, -p)] * 3
            cut[a] = slice(p + offset, extended.shape[a] - p + offset)
            total = total + weights[abs(offset)] * extended[tuple(cut)]
    return total


def hartree_on_grid(h, half_widths, p):
    n = [int(round(2 * w / h)) - 1 for w in half_widths]
    long_axes = [h * (np.arange(m + 2 * p) - (m + 2 * p - 1) / 2) for m in n]
    inner = (slice(p, -p),) * 3
    x, y, z = np.meshgrid(*long_axes, indexing="ij")
    coords = np.stack([q[inner].ravel() for q in (x, y, z)], axis=1)
    ao = mol.eval_gto("GTOval_sph", coords)
    rho = ((ao @ density_matrix) * ao).sum(axis=1).reshape(n)

    r2, P = legendre_axial(x, y, z)
    moments = {l: (rho * r2[inner] ** (l // 2) * P[l][inner]).sum() * h ** 3 for l in P}
    r_safe = np.sqrt(np.where(r2 > 0, r2, 1.0))
    outside = sum(moments[l] * P[l] / r_safe ** (l + 1) for l in P)
    outside[inner] = 0.0

    boundary_term = 0.0
    full = stencil_weights(p)[np.abs(np.arange(-p, p + 1))] / h ** 2
    for a in range(3):
        rectangular = np.zeros((n[a], n[a] + 2 * p))
        for i in range(n[a]):
            rectangular[i, i:i + 2 * p + 1] = full
        cut = [slice(p, -p)] * 3
        cut[a] = slice(None)
        boundary_term = boundary_term + axis_product(rectangular, outside[tuple(cut)], a)

    matrices = [axis_matrix(m, h, p) for m in n]
    w, V = diagonalise(matrices)
    v = fast_solve(w, V, -4 * np.pi * rho - boundary_term)
    v_grounded = fast_solve(w, V, -4 * np.pi * rho)
    extended = outside.copy()
    extended[inner] = v
    residual = np.abs(stencil_sweep(extended, h, p) + 4 * np.pi * rho).max()
    sums = eigenvalue_sums(w)
    centre = tuple(m // 2 for m in n)
    return dict(n=n, moments=moments, residual=residual, v_mid=v[centre],
                energy=0.5 * (rho * v).sum() * h ** 3,
                energy_grounded=0.5 * (rho * v_grounded).sum() * h ** 3,
                smallest=-sums.max(), largest=-sums.min())


p = 4
half_widths = (8.0, 8.0, 8.8)
h_coarse, h_fine = 0.4, 0.2
coarse = hartree_on_grid(h_coarse, half_widths, p)
fine = hartree_on_grid(h_fine, half_widths, p)
err_coarse = coarse["energy"] - E_analytic
err_fine = fine["energy"] - E_analytic
# rounding in second differences is about 1e-16 * |v| / h^2 times a growth factor
assert coarse["residual"] < 1e-8 and fine["residual"] < 1e-8
assert abs(err_fine) < 1e-4
assert abs(err_fine) < abs(err_coarse) / 20
assert abs(fine["v_mid"] - v_mid_analytic) < 1e-3
assert abs(fine["energy_grounded"] - E_analytic) > 0.05
top_symbol = sum(2 * factorial(m - 1) ** 2 / factorial(2 * m) * 4 ** m
                 for m in range(1, p + 1))
spectral_bound = 3 * top_symbol / h_fine ** 2
assert 0 < fine["smallest"] and fine["largest"] < spectral_bound

N_fine = int(np.prod(fine["n"]))
solve_count = 2 * N_fine * sum(fine["n"])
hartree_eV = physical_constants["Hartree energy in eV"][0]

print("HAND EXAMPLE (2x2x2 points, h = 1, p = 1)")
print("one-axis eigenvalues:", np.round(lam2[0], 6))
print(f"response at source corner: {corner[0, 0, 0]:.6f}")
print(f"response at opposite corner: {corner[1, 1, 1]:.6f}")
print("SMALL TEST GRID 4x5x6, p = 4")
print(f"largest solver difference from dense solve (shift 1.3): {error_small:.1e}")
print(f"off-diagonal share of potential xyz in eigenvectors: {off_diagonal_share:.3f}")
print("COUNTED OPERATIONS OF ONE SOLVE (multiplications, divisions)")
print("n = 4:", count4, "  n = 8:", count8)
print(f"ratio of multiplications n=8 to n=4: {count8[0] / count4[0]:.1f}")
print("H2 EXAMPLE, RHF/STO-3G density")
print(f"bond length: {bond} bohr; orbital overlap S: {overlap:.6f}")
print("stencil weights c0..c4 (h = 1):", np.round(stencil_weights(p), 6))
print("box half-widths (bohr):", half_widths)
for name, h, data, err in (("coarse", h_coarse, coarse, err_coarse),
                           ("fine", h_fine, fine, err_fine)):
    print(f"{name} grid: h = {h} bohr, points per axis {data['n']}")
    print(f"  electrons on grid: {data['moments'][0]:.8f}")
    print(f"  Hartree energy: {data['energy']:.8f} hartree")
    print(f"  error against analytic integrals: {err:.2e} hartree")
    print(f"  midpoint potential: {data['v_mid']:.7f} hartree per unit charge")
    print(f"  largest residual of the stencil equation: {data['residual']:.1e} a.u.")
print(f"analytic Hartree energy: {E_analytic:.8f} hartree")
print(f"analytic Hartree energy: {E_analytic * hartree_eV:.4f} eV")
print(f"analytic midpoint potential: {v_mid_analytic:.7f} hartree per unit charge")
print(f"apparent order log2(error ratio): {log2(abs(err_coarse / err_fine)):.2f}")
print(f"moment l=2: {fine['moments'][2]:.5f} e bohr^2")
print(f"moment l=4: {fine['moments'][4]:.5f} e bohr^4")
print(f"fine grid, zero outside values: {fine['energy_grounded']:.6f} hartree")
print(f"  its error: {fine['energy_grounded'] - E_analytic:.6f} hartree")
print(f"smallest eigenvalue of -L, fine: {fine['smallest']:.6f} bohr^-2")
print(f"largest eigenvalue of -L, fine: {fine['largest']:.3f} bohr^-2")
print(f"symbol bound on it: {spectral_bound:.3f} bohr^-2")
print(f"condition number: {fine['largest'] / fine['smallest']:.1f}")
print(f"fine grid unknowns N: {N_fine}")
print(f"multiplications, one fast solve: {solve_count:.4e}")
print(f"multiplications, L by dense products: {solve_count / 2:.4e}")
print(f"multiplications, L by sparse sweep 3(2p+1)N: {3 * (2 * p + 1) * N_fine:.4e}")
print(f"multiplications, stored dense inverse N^2: {float(N_fine) ** 2:.4e}")
print(f"memory of stored dense inverse: {8 * float(N_fine) ** 2 / 1e12:.3f} TB")
print(f"memory of the three Q matrices: {8 * sum(m * m for m in fine['n']) / 1e3:.1f} kB")
print("finished without a failed check")
```

Output:

```
HAND EXAMPLE (2x2x2 points, h = 1, p = 1)
one-axis eigenvalues: [-3. -1.]
response at source corner: -0.184127
response at opposite corner: -0.006349
SMALL TEST GRID 4x5x6, p = 4
largest solver difference from dense solve (shift 1.3): 2.6e-16
off-diagonal share of potential xyz in eigenvectors: 1.000
COUNTED OPERATIONS OF ONE SOLVE (multiplications, divisions)
n = 4: (1536, 64)   n = 8: (24576, 512)
ratio of multiplications n=8 to n=4: 16.0
H2 EXAMPLE, RHF/STO-3G density
bond length: 1.4 bohr; orbital overlap S: 0.659318
stencil weights c0..c4 (h = 1): [-2.847222e+00  1.600000e+00 -2.000000e-01  2.539700e-02 -1.786000e-03]
box half-widths (bohr): (8.0, 8.0, 8.8)
coarse grid: h = 0.4 bohr, points per axis [39, 39, 43]
  electrons on grid: 2.00001502
  Hartree energy: 1.34927198 hartree
  error against analytic integrals: 8.38e-05 hartree
  midpoint potential: 1.9653900 hartree per unit charge
  largest residual of the stencil equation: 9.6e-14 a.u.
fine grid: h = 0.2 bohr, points per axis [79, 79, 87]
  electrons on grid: 2.00000000
  Hartree energy: 1.34918839 hartree
  error against analytic integrals: 2.25e-07 hartree
  midpoint potential: 1.9644244 hartree per unit charge
  largest residual of the stencil equation: 7.7e-13 a.u.
analytic Hartree energy: 1.34918817 hartree
analytic Hartree energy: 36.7133 eV
analytic midpoint potential: 1.9644119 hartree per unit charge
apparent order log2(error ratio): 8.54
moment l=2: 0.66706 e bohr^2
moment l=4: 0.30570 e bohr^4
fine grid, zero outside values: 1.136256 hartree
  its error: -0.212932 hartree
smallest eigenvalue of -L, fine: 0.109511 bohr^-2
largest eigenvalue of -L, fine: 487.331 bohr^-2
symbol bound on it: 487.619 bohr^-2
condition number: 4450.1
fine grid unknowns N: 542967
multiplications, one fast solve: 2.6605e+08
multiplications, L by dense products: 1.3303e+08
multiplications, L by sparse sweep 3(2p+1)N: 1.4660e+07
multiplications, stored dense inverse N^2: 2.9481e+11
memory of stored dense inverse: 2.359 TB
memory of the three Q matrices: 160.4 kB
finished without a failed check
```
